# Franz and Parabolic Decay Constants in an Oxide Gap: a program that tests the result

```python
"""Evanescent decay in an oxide gap: parabolic versus Franz two-band dispersion.

Result under test, for an electron at depth phi below the conduction edge:
  parabolic: kappa_P^2 = phi/c
  Franz:     kappa_F^2 = phi*(1-phi/gap)/c
  ratio:     kappa_F/kappa_P = sqrt(1-phi/gap)
Here c = hbar^2/(2m), m is the common conduction-edge mass, and the wave
amplitude varies as exp(-kappa*x). Energies are in eV and lengths in nm.
The two-band coupling is A, with A^2 = c*gap.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm, solve_banded
from scipy.optimize import brentq

phi = 3.1
gap = 9.0
mass = 0.60                 # round model value, in free-electron masses
thickness = 2.0
drop = 1.0                  # voltage across the oxide
breakdown = 10.0            # rough field, MV/cm
mass_ratio = 5.0            # rough valence/conduction mass ratio
temperature = 400.0
eps_oxide, eps_silicon = 2.1, 11.7   # rough; optical value for the oxide
lead_energy = 0.1           # kinetic energy in the model leads

c_free = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
c = c_free / mass
A = np.sqrt(c * gap)


def kappa_parabolic(depth):
    return np.sqrt(depth / c)


def kappa_franz(depth):
    return np.sqrt(depth * (1 - depth / gap) / c)


kP, kF = kappa_parabolic(phi), kappa_franz(phi)
ratio = np.sqrt(1 - phi / gap)

# Decay from lattice responses to a source at the left end.
step, cells = 0.01, 700
first, last = 50, 300


def response(diagonal, off_diagonal):
    size = len(diagonal)
    bands = np.zeros((3, size))
    bands[0, 1:] = off_diagonal
    bands[1] = diagonal
    bands[2, :-1] = off_diagonal
    source = np.zeros(size)
    source[0] = 1.0
    return solve_banded((1, 1), bands, source)


def decay(wave):
    return np.log(wave[first] / wave[last]) / ((last - first) * step)


one_band = response(np.full(cells, phi + 2 * c / step**2),
                    np.full(cells - 1, -c / step**2))
diagonal = np.empty(2 * cells)
diagonal[0::2] = phi
diagonal[1::2] = phi - gap
coupling = np.empty(2 * cells - 1)
coupling[0::2] = A / step
coupling[1::2] = -A / step
two_band = response(diagonal, coupling)
u_wave, w_wave = two_band[0::2], two_band[1::2]
kP_lattice, kF_lattice = decay(one_band), decay(u_wave)
# The lattice error is about (kappa*step)^2/24, near 2e-4.
assert abs(kP_lattice / kP - 1) < 5e-4
assert abs(kF_lattice / kF - 1) < 5e-4
assert abs(kF_lattice / kP_lattice - ratio) < 5e-4
middle = 150
u_squared = u_wave[middle] * u_wave[middle + 1]
share = w_wave[middle]**2 / (w_wave[middle]**2 + u_squared)
assert abs(share - phi / gap) < 1e-6


# Edge masses from diagonalization at a small real wave number.
def edge_masses(remote):
    k = 0.05
    levels = np.linalg.eigvalsh([[0.0, A * k],
                                 [A * k, -gap + remote * k**2]])
    return c_free * k**2 / levels[1], c_free * k**2 / (-gap - levels[0])


mc_equal, mv_equal = edge_masses(0.0)
assert abs(mc_equal / mass - 1) < 1e-3
assert abs(mv_equal / mass - 1) < 1e-3

# A remote-band term makes the valence mass heavier.
remote = c * (1 - 1 / mass_ratio)
mc_heavy, mv_heavy = edge_masses(remote)
assert abs(mc_heavy / mass - 1) < 1e-3
assert abs(mv_heavy / (mass_ratio * mass) - 1) < 1e-3


def secular(kappa):
    k = 1j * kappa
    matrix = np.array([[phi, A * k],
                       [A * k, phi - gap + remote * k**2]])
    return np.linalg.det(matrix).real


k_heavy = brentq(secular, 0.1, 20.0)
k_heavy_formula = np.sqrt(
    1 / (c * (1 / phi + 1 / (mass_ratio * (gap - phi)))))
assert abs(k_heavy / k_heavy_formula - 1) < 1e-9


# Coupled real equations: u' = -p*w and w' = -q*u.
def coefficients(depth, franz):
    if franz:
        return (gap - depth) / A, depth / A
    return 1.0, depth / c


def transmission(length, franz):
    p, q = coefficients(phi, franz)
    p_lead, q_lead = coefficients(-lead_energy, franz)
    k_lead = np.sqrt(-p_lead * q_lead)
    z = -1j * k_lead / p_lead
    backward = expm(np.array([[0.0, p], [q, 0.0]]) * length)
    left = backward @ np.array([1.0, z])
    return abs(2 / (left[0] + left[1] / z))**2


prefactors = []
for franz, kappa in ((False, kP), (True, kF)):
    near = transmission(thickness, franz)
    far = transmission(thickness + 0.5, franz)
    assert abs(np.log(near / far) / (2 * 0.5) / kappa - 1) < 1e-6
    prefactors.append(near / np.exp(-2 * kappa * thickness))

# Tilted barrier: quadrature against integration of the wave equations.
slope = drop / thickness


def depth_at(x):
    return phi - slope * x


def wave_exponent(franz):
    def derivative(x, y):
        p, q = coefficients(depth_at(x), franz)
        return [-p * y[1], -q * y[0]]
    p, q = coefficients(depth_at(thickness), franz)
    start = [1.0, np.sqrt(q / p)]
    solution = solve_ivp(derivative, (thickness, 0.0), start,
                         rtol=1e-9, atol=1e-11)
    assert solution.success
    end = solution.y[:, -1]
    return np.log(end[0] * end[1] / (start[0] * start[1]))


tilted = []
for franz, law in ((False, kappa_parabolic), (True, kappa_franz)):
    integral = 2 * quad(lambda x: law(depth_at(x)), 0, thickness)[0]
    # The remaining difference is the next semiclassical correction.
    assert abs(wave_exponent(franz) - integral) < 0.01
    tilted.append(integral)

# Rough image-force estimate: one image per interface, flat barrier.
# Both band edges are shifted down rigidly, at fixed gap. An image
# self-energy raises the valence edge instead and narrows the gap, which
# makes the Franz drop larger, close to the parabolic one.
reflection = (eps_silicon - eps_oxide) / (eps_silicon + eps_oxide)
image = (sc.e / (16 * np.pi * sc.epsilon_0 * eps_oxide) * 1e9
         * reflection)
points = 40000
x = (np.arange(points) + 0.5) * thickness / points
lowered = np.maximum(phi - image * (1 / x + 1 / (thickness - x)), 0.0)
image_changes = [2 * thickness * (law(phi) - np.mean(law(lowered)))
                 for law in (kappa_parabolic, kappa_franz)]

thermal = sc.k * temperature / sc.e
thermal_change = 2 * thickness * (kF - kappa_franz(phi - thermal))
field = slope * 10          # 1 V/nm = 10 MV/cm
expP, expF = 2 * kP * thickness, 2 * kF * thickness
equivalent_mass = c_free * kF_lattice**2 / phi
assert abs(equivalent_mass / (mass * (1 - phi / gap)) - 1) < 1e-3


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Depth below conduction edge", phi, "eV")
show("Oxide gap", gap, "eV")
show("Common edge mass", mass, "m0")
show("Oxide thickness", thickness, "nm")
show("hbar^2/(2m)", c, "eV nm^2")
show("Two-band coupling A", A, "eV nm")
show("Parabolic kappa", kP, "1/nm")
show("Franz kappa", kF, "1/nm")
show("Parabolic kappa, lattice", kP_lattice, "1/nm")
show("Franz kappa, lattice", kF_lattice, "1/nm")
show("Franz/parabolic kappa ratio", ratio)
show("Reduction of kappa", 100 * (1 - ratio), "%")
show("Valence share, lattice", share)
show("Parabolic exponent 2*kappa*d", expP)
show("Franz exponent 2*kappa*d", expF)
show("Parabolic exponential factor", np.exp(-expP), digits=3)
show("Franz exponential factor", np.exp(-expF), digits=3)
show("Franz/parabolic factor ratio", np.exp(expP - expF), digits=3)
show("Equivalent parabolic mass", mass * (1 - phi / gap), "m0")
show("Equivalent parabolic thickness", thickness * ratio, "nm")
show("Model-lead kinetic energy", lead_energy, "eV")
show("Parabolic interface prefactor", prefactors[0], digits=3)
show("Franz interface prefactor", prefactors[1], digits=3)
show("Oxide voltage drop", drop, "V")
show("Oxide field", field, "MV/cm")
show("Rough breakdown field", breakdown, "MV/cm")
show("Field/breakdown field", field / breakdown)
show("Tilted parabolic exponent", tilted[0])
show("Tilted Franz exponent", tilted[1])
show("Tilted factor ratio", np.exp(tilted[0] - tilted[1]), digits=3)
show("Rough valence/conduction mass ratio", mass_ratio)
show("Kappa with heavy valence mass", k_heavy, "1/nm")
show("Heavy-mass/parabolic kappa ratio", k_heavy / kP)
show("Heavy-mass rise of exponent", 2 * thickness * (k_heavy - kF),
     digits=3)
show("Rough oxide optical permittivity", eps_oxide)
show("Rough silicon permittivity", eps_silicon)
show("Image drop of parabolic exponent", image_changes[0], digits=2)
show("Image drop of Franz exponent, fixed gap", image_changes[1], digits=2)
show("Temperature", temperature, "K")
show("Thermal energy", thermal, "eV", 3)
show("Franz exponent drop for kT", thermal_change, digits=2)
print("ALL CHECKS PASSED")
```

Output:

```
Depth below conduction edge: 3.1 eV
Oxide gap: 9 eV
Common edge mass: 0.6 m0
Oxide thickness: 2 nm
hbar^2/(2m): 0.0635 eV nm^2
Two-band coupling A: 0.756 eV nm
Parabolic kappa: 6.987 1/nm
Franz kappa: 5.657 1/nm
Parabolic kappa, lattice: 6.986 1/nm
Franz kappa, lattice: 5.656 1/nm
Franz/parabolic kappa ratio: 0.8097
Reduction of kappa: 19.03 %
Valence share, lattice: 0.3444
Parabolic exponent 2*kappa*d: 27.95
Franz exponent 2*kappa*d: 22.63
Parabolic exponential factor: 7.28e-13
Franz exponential factor: 1.49e-10
Franz/parabolic factor ratio: 204
Equivalent parabolic mass: 0.3933 m0
Equivalent parabolic thickness: 1.619 nm
Model-lead kinetic energy: 0.1 eV
Parabolic interface prefactor: 0.484
Franz interface prefactor: 0.321
Oxide voltage drop: 1 V
Oxide field: 5 MV/cm
Rough breakdown field: 10 MV/cm
Field/breakdown field: 0.5
Tilted parabolic exponent: 25.56
Tilted Franz exponent: 21.52
Tilted factor ratio: 56.7
Rough valence/conduction mass ratio: 5
Kappa with heavy valence mass: 6.647 1/nm
Heavy-mass/parabolic kappa ratio: 0.9513
Heavy-mass rise of exponent: 3.96
Rough oxide optical permittivity: 2.1
Rough silicon permittivity: 11.7
Image drop of parabolic exponent: 3.4
Image drop of Franz exponent, fixed gap: 2.1
Temperature: 400 K
Thermal energy: 0.0345 eV
Franz exponent drop for kT: 0.061
ALL CHECKS PASSED
```
